# Why H and D atoms form HD at 2.03, not 2: verification in Python

```python
"""
Diffusion-limited pairing of H and D atoms at equal concentration n.
Result under test: with diffusivities D_H = r*D_D and a common capture
radius R, the molecule formation rates obey
    W_HD / sqrt(W_H2*W_D2) = sqrt(r) + 1/sqrt(r),
which is 2.030 for r = sqrt(2), once the initial transient has passed.
W counts molecules per volume and time. Reduced tests use D_H = R = 1.
The example is a thick SiO2 film with rough parameters.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfcx

r = np.sqrt(2.0)
DH, DD = 1.0, 1.0 / r


def rate_ratio(q):
    return np.sqrt(q) + 1 / np.sqrt(q)


target = rate_ratio(r)
early_limit = 2 * np.sqrt((DH + DD) / (2 * np.sqrt(DH * DD)))

# Two-particle master equation on a periodic lattice: no relative coordinate
# and no addition of diffusivities is assumed.
L = 3
sites = L**3
hop = np.zeros((sites, sites))
for x in range(L):
    for y in range(L):
        for z in range(L):
            i = (x * L + y) * L + z
            for dx, dy, dz in ((1, 0, 0), (-1, 0, 0), (0, 1, 0),
                               (0, -1, 0), (0, 0, 1), (0, 0, -1)):
                j = (((x + dx) % L) * L + (y + dy) % L) * L + (z + dz) % L
                hop[i, j] += 1
                hop[i, i] -= 1
apart = [i * sites + j for i in range(sites) for j in range(sites) if i != j]


def encounter_rate(a, b):
    full = a * np.kron(hop, np.eye(sites)) + b * np.kron(np.eye(sites), hop)
    times = np.linalg.solve(full[np.ix_(apart, apart)], -np.ones(len(apart)))
    return 1 / times.mean()


pair_rate = {"HH": encounter_rate(DH, DH), "HD": encounter_rate(DH, DD),
             "DD": encounter_rate(DD, DD)}
N = 40
total = {"HH": 0.0, "HD": 0.0, "DD": 0.0}
for a, b in combinations("H" * N + "D" * N, 2):
    total[a + b] += pair_rate[a + b]
finite_ratio = total["HD"] / np.sqrt(total["HH"] * total["DD"])
lattice_ratio = finite_ratio * (N - 1) / N   # remove finite-number effect
assert abs(lattice_ratio - target) < 1e-8
hd_share = total["HD"] / sum(total.values())
assert abs(hd_share - N / (2 * N - 1)) < 1e-8   # tends to one half

# Radial diffusion by finite volumes; flux in units of 4*pi*R*D*n,
# time in R^2/D. 'contact' is surface reactivity over diffusion rate.
cells = 600
faces = 1 + 0.1 * np.expm1(np.linspace(0, np.log(1e4), cells + 1))
centres = 0.5 * (faces[1:] + faces[:-1])
volume = np.diff(faces**3) / 3


def radial_flux(contact):
    link = faces[1:-1]**2 / np.diff(centres)
    surface = 1 / (1 / contact + centres[0] - 1)
    K = np.diag(np.r_[surface, link] + np.r_[link, 0.0])
    K -= np.diag(link, 1) + np.diag(link, -1)
    w = np.sqrt(volume)
    lam, U = np.linalg.eigh(K / np.outer(w, w))
    weights = surface * U[0] / w[0] * (U.T @ w)
    return lambda t: float(np.sum(weights * np.exp(-lam * t)))


flux_full = radial_flux(np.inf)
flux_part = radial_flux(1.0)
for t in (0.1, 10.0, 1000.0):
    exact_full = 1 + 1 / np.sqrt(np.pi * t)
    exact_part = 0.5 * (1 + erfcx(2 * np.sqrt(t)))
    # one per cent covers the spacing of the radial grid
    assert abs(flux_full(t) / exact_full - 1) < 0.01
    assert abs(flux_part(t) / exact_part - 1) < 0.01


def ratio_at_time(t, flux):
    s = DH + DD
    like = DH * flux(2 * DH * t) * DD * flux(2 * DD * t)
    return s * flux(s * t) / np.sqrt(like)


ratio_early = ratio_at_time(1e-3, flux_full)
ratio_late = ratio_at_time(1e4, flux_full)
assert abs(ratio_early - early_limit) < 2e-3   # finite early time
assert abs(ratio_late - target) < 5e-4         # finite late time


# Consumption; concentrations in n0, time in 1/(4*pi*R*D_H*n0).
def consume(trap):
    def rhs(t, y):
        h, d = y[:2]
        hh, hd, dd = DH * h * h, (DH + DD) * h * d, DD * d * d
        return [-2 * hh - hd - trap * DH * h,
                -2 * dd - hd - trap * DD * d, hh, hd, dd]
    return solve_ivp(rhs, (0, 100), [1, 1, 0, 0, 0], method="LSODA",
                     rtol=1e-10, atol=1e-13, dense_output=True).sol


def yield_ratio(y):
    return y[3] / np.sqrt(y[2] * y[4])


run = consume(0.0)
tau_half = brentq(lambda t: run(t)[0] - 0.5, 1e-4, 10)
half, end = run(tau_half), run(100)
assert abs(end[0] + 2 * end[2] + end[3] - 1) < 1e-7
assert abs(end[1] + 2 * end[4] + end[3] - 1) < 1e-7
step = run(tau_half + 1e-3) - run(tau_half - 1e-3)
assert abs(yield_ratio(step) - target) < 1e-4
assert yield_ratio(end) < yield_ratio(half) < target
trapped_end = consume(1.0)(100)
assert yield_ratio(trapped_end) < target

# Harmonic hopping with quantum vibration and parabolic tunnelling.
T = 300.0
kT = const.k * T / const.e


def tunnel(u):
    return (u / 2) / np.sin(u / 2)


def hop_ratio(well, saddle, barrier, thermal):
    def rate(scale):
        uw, us, ub = (e * scale / thermal for e in (well, saddle, barrier))
        return (tunnel(ub) * (2 * np.sinh(uw / 2))**3
                / (2 * np.sinh(us / 2))**2)
    return rate(1.0) / rate(1 / np.sqrt(2))


barrier_quantum = 0.050
u = barrier_quantum / kT
numeric_tunnel = quad(lambda e: np.exp(-e) / (1 + np.exp(-2*np.pi*e/u)),
                      -40, 40, points=[0], limit=300)[0]
assert abs(numeric_tunnel / tunnel(u) - 1) < 1e-6
levels = np.exp(-(np.arange(400) + 0.5) * u).sum()
assert abs(levels * 2 * np.sinh(u / 2) - 1) < 1e-10
assert abs(hop_ratio(0.04, 0.10, barrier_quantum, 50.0) - r) < 1e-5
tight_saddle = (0.040, 0.100)
tight_well = (0.080, 0.060)
r_saddle = hop_ratio(*tight_saddle, barrier_quantum, kT)
r_well = hop_ratio(*tight_well, barrier_quantum, kT)

# Example: internal lengths in cm, concentrations in cm^-3.
D0, Ea, radius_nm, n0, film_nm = 1e-4, 0.20, 0.4, 1e17, 1000.0
R, film = radius_nm * 1e-7, film_nm * 1e-7
D_H = D0 * np.exp(-Ea / kT)
D_D = D_H / r
W_H2 = 4 * np.pi * R * D_H * n0**2
W_D2 = 4 * np.pi * R * D_D * n0**2
W_HD = 4 * np.pi * R * (D_H + D_D) * n0**2
W_all = W_H2 + W_D2 + W_HD
t_half = tau_half / (4 * np.pi * R * D_H * n0)
t_build = R**2 / D_H
ratio_half = ratio_at_time(t_half / t_build,
                           lambda t: 1 + 1 / np.sqrt(np.pi * t))


# Contact rate equal to the H-H diffusion rate and independent of mass.
def partial(d_rel):
    return 1 / (1 / d_rel + 1 / (2 * DH))


ratio_partial = 2 * partial(DH + DD) / np.sqrt(partial(2*DH)*partial(2*DD))

escape = np.pi**2 * D_H / film**2
pairing = (2 * W_H2 + W_HD) / n0


def overlap(Da, Db):
    # Lengths in nm; both surfaces absorb, symmetry leaves half the film.
    la, lb = (np.sqrt(4 * D * t_half) * 1e7 for D in (Da, Db))
    return quad(lambda x: erf(x / la) * erf(x / lb), 0, film_nm / 2,
                limit=200)[0]


film_ratio = target * overlap(D_H, D_D) / np.sqrt(
    overlap(D_H, D_H) * overlap(D_D, D_D))
crowding = R * np.sqrt(4 * np.pi * R * n0)

print(f"diffusivity ratio r: {r:.5f}")
print(f"rate ratio, formula: {target:.5f}")
print(f"rate ratio, lattice master equation: {lattice_ratio:.5f}")
print(f"zero-time limit of ratio, continuum diffusion: {early_limit:.5f}")
print(f"radial solution, D_H t/R^2 = 0.001: {ratio_early:.4f}")
print(f"radial solution, D_H t/R^2 = 10000: {ratio_late:.4f}")
print(f"temperature: {T:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"diffusion prefactor (rough): {D0:.1e} cm2/s")
print(f"diffusion barrier (rough): {Ea:.2f} eV")
print(f"capture radius (rough): {radius_nm:.1f} nm")
print(f"concentration of each isotope: {n0:.1e} cm^-3")
print(f"oxide thickness: {film_nm:.0f} nm")
print(f"D_H: {D_H:.3e} cm2/s")
print(f"D_D: {D_D:.3e} cm2/s")
print(f"H2 formation rate: {W_H2:.3e} cm^-3 s^-1")
print(f"HD formation rate: {W_HD:.3e} cm^-3 s^-1")
print(f"D2 formation rate: {W_D2:.3e} cm^-3 s^-1")
print(f"geometric mean H2,D2: {np.sqrt(W_H2*W_D2):.3e} cm^-3 s^-1")
print(f"share H2 after transient, before depletion: {100*W_H2/W_all:.2f} %")
print(f"share HD after transient, before depletion: {100*W_HD/W_all:.2f} %")
print(f"share D2 after transient, before depletion: {100*W_D2/W_all:.2f} %")
print(f"time scale R^2/D_H: {t_build:.2e} s")
print(f"time for half the H to pair, transient neglected: {t_half:.3e} s")
print(f"D left at that time: {100*half[1]:.2f} %")
print(f"accumulated yield ratio then: {yield_ratio(half):.4f}")
print(f"reduced end time 4 pi R D_H n0 t: {100:.0f}")
print(f"H left at end time: {100*end[0]:.3f} %")
print(f"D left at end time: {100*end[1]:.3f} %")
print(f"accumulated yield ratio at end: {yield_ratio(end):.4f}")
print(f"same, traps at density n0 that never fill: {yield_ratio(trapped_end):.4f}")
print(f"rate ratio with transient at half-time: {ratio_half:.5f}")
print(f"rate ratio, partial contact reaction: {ratio_partial:.4f}")
print(f"slowest escape mode / initial pairing rate of H: {escape/pairing:.4f}")
print(f"film-averaged ratio at half-time: {film_ratio:.5f}")
print(f"crowding parameter R sqrt(4 pi R n): {crowding:.4f}")
print(f"assumed barrier quantum, H: {barrier_quantum:.3f} eV")
print(f"tunnelling factor H: {tunnel(u):.4f}")
print(f"tunnelling factor D: {tunnel(u/np.sqrt(2)):.4f}")
print("tight saddle, well and saddle quanta: "
      f"{tight_saddle[0]:.3f}, {tight_saddle[1]:.3f} eV")
print(f"tight saddle: r = {r_saddle:.4f}")
print(f"tight saddle: rate ratio = {rate_ratio(r_saddle):.4f}")
print("tight well, well and saddle quanta: "
      f"{tight_well[0]:.3f}, {tight_well[1]:.3f} eV")
print(f"tight well: r = {r_well:.4f}")
print(f"tight well: rate ratio = {rate_ratio(r_well):.4f}")
print("every check passed")
```

Printed output:

```
diffusivity ratio r: 1.41421
rate ratio, formula: 2.03010
rate ratio, lattice master equation: 2.03010
zero-time limit of ratio, continuum diffusion: 2.01500
radial solution, D_H t/R^2 = 0.001: 2.0155
radial solution, D_H t/R^2 = 10000: 2.0300
temperature: 300 K
thermal energy: 0.02585 eV
diffusion prefactor (rough): 1.0e-04 cm2/s
diffusion barrier (rough): 0.20 eV
capture radius (rough): 0.4 nm
concentration of each isotope: 1.0e+17 cm^-3
oxide thickness: 1000 nm
D_H: 4.367e-08 cm2/s
D_D: 3.088e-08 cm2/s
H2 formation rate: 2.195e+20 cm^-3 s^-1
HD formation rate: 3.747e+20 cm^-3 s^-1
D2 formation rate: 1.552e+20 cm^-3 s^-1
geometric mean H2,D2: 1.846e+20 cm^-3 s^-1
share H2 after transient, before depletion: 29.29 %
share HD after transient, before depletion: 50.00 %
share D2 after transient, before depletion: 20.71 %
time scale R^2/D_H: 3.66e-08 s
time for half the H to pair, transient neglected: 1.194e-04 s
D left at that time: 55.80 %
accumulated yield ratio then: 2.0291
reduced end time 4 pi R D_H n0 t: 100
H left at end time: 0.165 %
D left at end time: 0.462 %
accumulated yield ratio at end: 2.0028
same, traps at density n0 that never fill: 2.0045
rate ratio with transient at half-time: 2.02993
rate ratio, partial contact reaction: 2.0238
slowest escape mode / initial pairing rate of H: 0.0053
film-averaged ratio at half-time: 2.02960
crowding parameter R sqrt(4 pi R n): 0.0090
assumed barrier quantum, H: 0.050 eV
tunnelling factor H: 1.1747
tunnelling factor D: 1.0824
tight saddle, well and saddle quanta: 0.040, 0.100 eV
tight saddle: r = 1.0429
tight saddle: rate ratio = 2.0004
tight well, well and saddle quanta: 0.080, 0.060 eV
tight well: r = 2.1282
tight well: rate ratio = 2.1443
every check passed
```
